\section*{Lieb's lower bound for the hydrogenic atom from the Sobolev inequality}

\section{The result}

Take one nonrelativistic electron in the field of a fixed point nucleus of charge $Z>0$. In hartree atomic units, a state $\psi\in H^1(\mathbb R^3)$ with $\int|\psi|^2=1$ and density $\rho=|\psi|^2$ has energy
\begin{equation}
E[\psi]=\tfrac12\int|\nabla\psi|^2-Z\int\frac{\rho}{r}.
\end{equation}
The result is
\begin{equation}
E[\psi]\;\ge\; J[\rho]\;\ge\;-\tfrac23Z^2,
\label{result}
\end{equation}
where
\begin{equation}
J[\rho]=\tfrac12S\,\|\rho\|_3-Z\int\frac{\rho}{r},\qquad
S=3\Big(\frac{\pi}{2}\Big)^{4/3},\qquad
\|\rho\|_3=\Big(\int\rho^3\Big)^{1/3}.
\end{equation}
The first inequality is the sharp Sobolev inequality $\int|\nabla\psi|^2\ge S\|\rho\|_3$. The second is a minimisation over densities, and there the minimum is attained. The number $-\frac23Z^2$ is thus the minimum of $J$ but only a lower bound on the quantum energy. The exact ground energy is $-\frac12Z^2$, so the bound is four thirds of it and lies below it.

\section{Two simple cases}

\subsection{The exact energy}

For $\psi\in C_c^\infty$ and $\hat x=x/r$, expand a square:
\begin{equation}
0\le\int|\nabla\psi+Z\hat x\psi|^2
=\int|\nabla\psi|^2+Z^2\int|\psi|^2+Z\int\hat x\cdot\nabla|\psi|^2 .
\end{equation}
Since $\nabla\cdot\hat x=2/r$, integration by parts turns the last term into $-2Z\int|\psi|^2/r$. The surface term on a small sphere about the origin vanishes with its area. Hence
\begin{equation}
2Z\int\frac{|\psi|^2}{r}\le\int|\nabla\psi|^2+Z^2\int|\psi|^2 .
\label{square}
\end{equation}
Applied to differences of functions, this shows that the attraction is continuous in the $H^1$ norm, so \eqref{square} extends to all of $H^1$. Dividing by 2 gives $E[\psi]\ge-\frac12Z^2$ for normalised $\psi$. Equality holds when $\nabla\psi=-Z\hat x\psi$, that is, for $\psi\propto e^{-Zr}$.

\subsection{A uniform ball in $J$}

Let $\rho$ be constant in a ball of radius $a$ and zero outside. With $V=4\pi a^3/3$, $\|\rho\|_3=(V\cdot V^{-3})^{1/3}=V^{-2/3}$, and $\int\rho/r=2\pi a^2/V=3/(2a)$. Therefore
\begin{equation}
J(a)=\frac{A}{a^2}-\frac{3Z}{2a},\qquad
A=\frac32\Big(\frac\pi2\Big)^{4/3}\Big(\frac{3}{4\pi}\Big)^{2/3}
=\frac32\Big(\frac{3\pi}{16}\Big)^{2/3}.
\end{equation}
As $a\to0$ the first term wins and $J\to+\infty$: the Sobolev term alone prevents collapse onto the nucleus. As $a\to\infty$, $J\to0$ from below. In between, $J'(a)=0$ at $a=4A/(3Z)$, where
\begin{equation}
J=-\frac{9Z^2}{16A}=-\frac38\Big(\frac{16}{3\pi}\Big)^{2/3}Z^2 .
\end{equation}
This is below $-\frac12Z^2$, because that statement reduces to $2\sqrt3>\pi$. It is above $-\frac23Z^2$, because that reduces to $\pi>\frac94$. A sharp-edged ball has no finite quantum kinetic energy, yet $J$ accepts it and, at this radius, gives it less than the true ground energy. The minimum over all densities can be no higher than this value, and it is shown below to be strictly lower.

\section{The sharp Sobolev inequality}

\subsection{Preparing the function}

Start with $\psi\in C_c^\infty$ not identically zero. For small $\varepsilon>0$ set $u=\sqrt{|\psi|^2+\varepsilon^2}-\varepsilon$. This is smooth, nonnegative and compactly supported, and
\begin{equation}
|\nabla u|=\frac{|\mathrm{Re}(\bar\psi\nabla\psi)|}{\sqrt{|\psi|^2+\varepsilon^2}}\le|\nabla\psi| .
\end{equation}
Choose a cube $Q=(-\ell,\ell)^3$ containing the support. For $\delta>0$ let
\begin{equation}
f=N\Big(u+\delta\prod_{i=1}^3\cos\frac{\pi x_i}{2\ell}\Big),\qquad \int_Qf^6=1,
\end{equation}
where $N$ is the normalising factor. Then $f$ is positive inside $Q$ and zero on its faces.

For comparison take
\begin{equation}
g(y)=\frac{c}{(1+|y|^2)^{1/2}},\qquad\int g^6=1 .
\end{equation}
On $Q_M=(-M,M)^3$ let $g_M^6=\lambda_Mg^6$, with $\lambda_M$ chosen so that $\int_{Q_M}g_M^6=1$. Thus $\lambda_M\to1$ as $M\to\infty$.

\subsection{A triangular map}

Both $f^6$ and $g_M^6$ are probability densities. Define $T_1(x_1)$ by equating the cumulative distributions of the first coordinates. Given $x_1$, define $T_2(x_1,x_2)$ by equating the distribution of the second coordinate conditional on $x_1$ with the target's, conditional on $T_1$. Define $T_3$ in the same way, conditional on the first two coordinates. The densities are positive and continuously differentiable inside the cubes, so $T:Q\to Q_M$ is a $C^1$ bijection. Its derivative matrix is lower triangular with $\partial_iT_i>0$. Differentiating the three equalities and multiplying them gives
\begin{equation}
f^6(x)=g_M^6(T(x))\,\det DT(x),\qquad \det DT=\prod_i\partial_iT_i .
\label{jac}
\end{equation}

By \eqref{jac}, $g_M^4(T)=f^4(\det DT)^{-2/3}$. Changing variables and using the arithmetic--geometric mean inequality on the diagonal entries,
\begin{equation}
\int_{Q_M}g_M^4
=\int_Qg_M^4(T)\det DT
=\int_Qf^4(\det DT)^{1/3}
\le\frac13\int_Qf^4\,\nabla\cdot T .
\end{equation}
Now integrate by parts on a slightly smaller cube and let it grow to $Q$. The surface term vanishes because $|T|\le\sqrt3M$ while $f\to0$ at the faces. The volume integral on the left converges monotonically, since $\nabla\cdot T>0$. So
\begin{align}
\frac13\int_Qf^4\,\nabla\cdot T
&=-\frac43\int_Qf^3\,\nabla f\cdot T\\
&\le\frac43\Big(\int_Q|\nabla f|^2\Big)^{1/2}\Big(\int_Qf^6|T|^2\Big)^{1/2},
\end{align}
by Cauchy--Schwarz. The last integral equals $\int_{Q_M}|y|^2g_M^6$ by the change of variables. Letting $M\to\infty$,
\begin{equation}
\int_Q|\nabla f|^2\ge\frac{9}{16}\,\frac{\big(\int g^4\big)^2}{\int|y|^2g^6}.
\label{transport}
\end{equation}

\subsection{The constant}

With $|y|=\tan\theta$,
\begin{align}
\int\frac{d^3y}{(1+|y|^2)^2}&=4\pi\int_0^{\pi/2}\sin^2\theta\,d\theta=\pi^2,\\
\int\frac{d^3y}{(1+|y|^2)^3}&=4\pi\int_0^{\pi/2}\sin^2\theta\cos^2\theta\,d\theta=\frac{\pi^2}{4}.
\end{align}
The second gives $c^6=4/\pi^2$. Subtracting it from the first gives $\int|y|^2(1+|y|^2)^{-3}=3\pi^2/4$, so $\int|y|^2g^6=3$. Also $\int g^4=c^4\pi^2$. The right side of \eqref{transport} is
\begin{equation}
\frac{9}{16}\,\frac{c^8\pi^4}{3}
=\frac{3\pi^4}{16}\Big(\frac{4}{\pi^2}\Big)^{4/3}
=3\Big(\frac\pi2\Big)^{4/3}=S .
\end{equation}

Undo the normalisation $N$: both sides of $\int|\nabla f|^2\ge S(\int f^6)^{1/3}$ scale as $N^2$. Let $\delta\to0$, then $\varepsilon\to0$. Since $|\nabla u|\le|\nabla\psi|$ and $u\to|\psi|$ uniformly,
\begin{equation}
\int|\nabla\psi|^2\ge S\Big(\int|\psi|^6\Big)^{1/3}=S\|\rho\|_3 .
\label{sobolev}
\end{equation}
For general $\psi\in H^1$, approximate by $C_c^\infty$ functions converging in $H^1$ and, along a subsequence, almost everywhere. Fatou's lemma on the right side then gives \eqref{sobolev}. This proves $E[\psi]\ge J[\rho]$.

\subsection{Tests of this stage}

The limiting function $g$ itself gives equality:
\begin{equation}
\int|\nabla g|^2=c^2\,\frac{3\pi^2}{4}
=3\Big(\frac{\pi^2}{4}\Big)^{2/3}=S .
\end{equation}
It is not square integrable, because $g^2\sim r^{-2}$ at large $r$. Multiplying it by a smooth cutoff between radii $n$ and $2n$ puts it in $H^1$ and changes the gradient integral by an amount that tends to zero. No larger constant can therefore hold on $H^1$.

A sheared Gaussian mapped to the uncut $g$ tests the chain away from equality. Its successive members are $5.4051<5.9015=5.9015<7.5974$, where the equality is the integration by parts, tested numerically. Its quotient $\int|\nabla f|^2/\|f^2\|_3$ is $10.82$, well above $S=5.4779$. A search in the family $(1+r^p)^{-q}$ independently finds the minimum $5.4779$ at $p=2$, $q=\frac12$.

\section{From the ball to all densities}

\subsection{The lower bound}

Let $\rho\ge0$ have $\int\rho=1$ and finite $\|\rho\|_3$. For any $R>0$ put $v_R(r)=(1/r-1/R)_+$, the positive part. Since $1/r\le1/R+v_R$, Hölder's inequality with exponents $3$ and $\frac32$ gives
\begin{equation}
\int\frac\rho r\le\frac1R+\|\rho\|_3\,\|v_R\|_{3/2}.
\label{holder}
\end{equation}
The norm follows from $r=Rt$ and then $t=\sin^2\theta$:
\begin{align}
\int v_R^{3/2}&=4\pi R^{3/2}\int_0^1t^{1/2}(1-t)^{3/2}dt\\
&=8\pi R^{3/2}\int_0^{\pi/2}\sin^2\theta\cos^4\theta\,d\theta
=\frac{\pi^2}{4}R^{3/2},
\label{norm}
\end{align}
because the angular integral is $\pi/32$. Hence $\|v_R\|_{3/2}=(\pi/2)^{4/3}R$. Insert this in $J$, with $\frac12S=\frac32(\pi/2)^{4/3}$:
\begin{equation}
J[\rho]\ge-\frac ZR+\Big(\frac\pi2\Big)^{4/3}\Big(\frac32-ZR\Big)\|\rho\|_3 .
\label{family}
\end{equation}
For $R<3/(2Z)$ the last term is nonnegative and may be dropped, but $-Z/R$ is then a weaker bound. For $R>3/(2Z)$ its coefficient is negative and $\|\rho\|_3$ can be arbitrarily large, so \eqref{family} gives no uniform bound. The best choice is
\begin{equation}
R=\frac{3}{2Z},\qquad J[\rho]\ge-\frac ZR=-\frac23Z^2 ,
\end{equation}
which completes \eqref{result}.

\subsection{The minimising density}

Equality in \eqref{holder} requires $\rho$ to vanish beyond $R$ and $\rho^3\propto v_R^{3/2}$. This leads to
\begin{equation}
\rho_*(r)=k\Big(\frac1r-\frac1R\Big)_+^{1/2}.
\end{equation}
Normalisation fixes $k$:
\begin{equation}
1=4\pi kR^{5/2}\int_0^1t^{3/2}(1-t)^{1/2}dt=\frac{\pi^2}{4}kR^{5/2},
\qquad k=\frac{4}{\pi^2R^{5/2}} .
\end{equation}
The integral is the one in \eqref{norm} with $t\to1-t$. From \eqref{norm}, $\int\rho_*^3=k^3\pi^2R^{3/2}/4$, so
\begin{equation}
\|\rho_*\|_3=k\Big(\frac\pi2\Big)^{2/3}R^{1/2}
=\Big(\frac\pi2\Big)^{-4/3}\frac1{R^2},\qquad
\tfrac12S\|\rho_*\|_3=\frac{3}{2R^2}=\frac23Z^2 .
\end{equation}
Since $J[\rho_*]=-\frac23Z^2$, the attraction is $-\frac43Z^2$.

Scaling provides a check. Under $\rho(x)\to\lambda^3\rho(\lambda x)$ the Sobolev term is multiplied by $\lambda^2$ and the attraction by $\lambda$. At a minimum, twice the first plus the second must vanish, and indeed $2\cdot\frac23-\frac43=0$.

\section{Where the missing third goes}

For the true ground density $\rho_0=(Z^3/\pi)e^{-2Zr}$,
\begin{equation}
\int\rho_0^3=\frac{Z^9}{\pi^3}\,\frac{8\pi}{(6Z)^3}=\frac{Z^6}{27\pi^2},
\qquad
\tfrac12S\|\rho_0\|_3=2^{-7/3}\pi^{2/3}Z^2 .
\end{equation}
The true kinetic energy is $\frac12Z^2$, which is larger. This is the first loss: the Sobolev inequality is not tight for the ground state. The second is that the density then relaxes from $\rho_0$ to $\rho_*$ to exploit the weaker kinetic term.

The density $\rho_*$ belongs to no finite-energy state. Write $w=1/r-1/R$, so that $\sqrt{\rho_*}=k^{1/2}w^{1/4}$ and $dw=-dr/r^2$. The kinetic energy of $\sqrt{\rho_*}$ inside radius $a<R$ is
\begin{align}
K(a)&=\frac12\int_0^a4\pi r^2\,\frac{k}{16}\,\frac{w^{-3/2}}{r^4}\,dr
=\frac{\pi k}{8}\int_{w(a)}^\infty w^{-3/2}dw\\
&=\frac{\pi k}{4}\,w(a)^{-1/2}
=\frac{1}{\pi R^{5/2}}\Big(\frac1a-\frac1R\Big)^{-1/2}.
\end{align}
It diverges as $a\to R$. Any $\psi$ with $|\psi|^2=\rho_*$ has $|\nabla\psi|\ge|\nabla\sqrt{\rho_*}|$, so its kinetic energy is infinite too. The divergence comes from the edge; the singularity of $\rho_*$ at the nucleus is integrable here.

Excluding such densities would not improve the bound. Approximate $\sqrt{\rho_*}$ in $L^2\cap L^6$ by normalised $C_c^\infty$ functions. Their densities converge to $\rho_*$ in $L^1\cap L^3$, and by \eqref{holder} applied to differences $J$ converges as well. The infimum of $J$ over finite-energy densities is still $-\frac23Z^2$. A better bound needs more information about the kinetic energy than $\|\rho\|_3$ carries.

If the point nucleus is replaced by a potential $U\ge-Z/r$, each energy can only rise. A nuclear charge spread with spherical symmetry about the origin is an example: averaging $1/|x-y|$ over a sphere $|y|=s$ gives $1/\max(r,s)\le1/r$, so every shell of charge attracts no more strongly than the same charge at the centre. The lower bound survives, but the ratio $4/3$ was derived for the pure Coulomb potential and need not hold for another.

\section{Numbers for $Z=2$}

Here $R=3/(2\cdot2)=0.75$ bohr, and the bound is $-Z/R=-2/0.75=-2.6667$ hartree, or $-72.56$ eV. The exact energy is $-2^2/2=-2$ hartree, or $-54.42$ eV. Diagonalising the radial Hamiltonian on a grid gives $-1.99999$ hartree.

The two losses can be separated. All energies are in hartree.
\begin{center}
\begin{tabular}{lrrr}
 & kinetic or Sobolev & attraction & sum\\
True ground state & $2.0000$ & $-4.0000$ & $-2.0000$\\
$J$ at $\rho_0$ & $1.7025$ & $-4.0000$ & $-2.2975$\\
$J$ at $\rho_*$ & $2.6667$ & $-5.3333$ & $-2.6667$
\end{tabular}
\end{center}
Replacing the kinetic energy at fixed density lowers the sum by $2.0000-1.7025=0.2975$. Relaxing the density lowers it by a further $2.6667-2.2975=0.3692$. Together they make up the gap of $0.6667$, one third of the exact energy in magnitude.

A direct minimisation of $J$ over densities constant on each of 120 shells, made without the formula for $\rho_*$, reaches $-2.66605$ hartree. Shell densities are admissible in $J$, so this value must lie above the minimum, and it does, by about $0.02\%$ of the bound. The shells starting beyond $1.1R$ hold a fraction of about $10^{-13}$ of the charge, consistent with a density that ends at $R$.

The kinetic energy of $\sqrt{\rho_*}$ up to $a=R(1-\eta)$ is $5.63$, $17.89$ and $56.59$ hartree for $\eta=10^{-2}$, $10^{-3}$ and $10^{-4}$. Each tenfold approach to the edge multiplies it by slightly more than $\sqrt{10}$, with the factor tending to $\sqrt{10}$, as $K(a)\propto\sqrt{(1-\eta)/\eta}$ requires. The remaining values are in the numerical output.

\section*{Numbers as computed}
\begin{verbatim}
Nuclear charge Z (model parameter): 2
Sobolev constant S, closed form: 5.477904
S from transport quadrature: 5.477904
Transport chain for the sheared Gaussian (dimensionless):
  integral of g^4: 5.40514
  (1/3) integral of f^4 div T: 5.90150
  after integration by parts: 5.90150
  Cauchy-Schwarz upper bound: 7.59737
Sobolev quotient, sheared Gaussian: 10.82250
Sobolev quotient, complex non-radial: 9.54497
Minimum quotient in (1+r^p)^(-q): 5.477904
  at p = 2.0000, q = 0.5000
Radius R of minimising density: 0.7500 bohr
L^(3/2) norm of (1/r-1/R)_+: 1.369476 bohr
Prefactor of rho*: 0.831969 bohr^(-5/2)
Integral of rho*: 1.000000
Sobolev term for rho*: 2.666667 hartree
Attraction for rho*: -5.333333 hartree
J[rho*]: -2.666667 hartree
Number of shells in direct minimisation: 120
Minimum of J over shell densities: -2.66605 hartree
Shell mass starting beyond 1.1 R: 1.4e-13
Kinetic energy of sqrt(rho*) to R(1-1e-02): 5.6305 hartree
Kinetic energy of sqrt(rho*) to R(1-1e-03): 17.8859 hartree
Kinetic energy of sqrt(rho*) to R(1-1e-04): 56.5856 hartree
True kinetic energy, ground state: 2.000000 hartree
Sobolev term, ground density: 1.702511 hartree
Attraction, ground state: -4.000000 hartree
J at ground density: -2.297489 hartree
Lower bound -(2/3)Z^2: -2.666667 hartree
Lower bound: -72.564 eV
Exact energy -Z^2/2: -2.000000 hartree
Exact energy: -54.423 eV
Ground energy by diagonalisation: -1.99999 hartree
Bound / diagonalised energy: 1.33334
\end{verbatim}
